# Monotone upper bounds from the primitive Trotter partition function

Path-integral Monte Carlo replaces the Boltzmann operator of $H=T+V$ by a product of $P$ slices in which kinetic and potential factors are separated. With $\beta$ the inverse temperature, the primitive and the exact partition functions are

$$Z_P=\mathrm{Tr}\left[\left(e^{-\beta T/P}e^{-\beta V/P}\right)^P\right],\qquad Z=\mathrm{Tr}\,e^{-\beta(T+V)},$$

and the free energies are $F_P=-\ln Z_P/\beta$ and $F=-\ln Z/\beta$. The problem asks how $Z_P$ behaves when the number of slices is doubled repeatedly, $P=2^k$, and on which side of $Z$ it lies.

In parts (a) to (e), $T$ and $V$ are Hermitian matrices of finite dimension $n$. Part (f) treats a particle on a line. Hartree atomic units are used, with unit mass. All traces are exact; a Monte Carlo estimate also carries statistical noise, which can put a single estimate on either side of $Z$.

## (a) Two partition functions from one matrix

**Let $X=e^{-\beta T/2P}$, $Y=e^{-\beta V/2P}$ and $M=XY$. Express $Z_{2P}$ and $Z_P$ through $M$ and $M^\dagger$. For $P=1$, find the sign of $Z_1-Z_2$ directly.**

With $2P$ slices, each slice is $e^{-\beta T/2P}e^{-\beta V/2P}=XY$, so

$$Z_{2P}=\mathrm{Tr}\,M^{2P}.$$

With $P$ slices, each slice is $X^2Y^2$. Moving one factor $X$ from the front of the product to its end leaves the trace unchanged and regroups the factors:

$$Z_P=\mathrm{Tr}(X\,X\,Y^2)^P=\mathrm{Tr}(XY^2X)^P=\mathrm{Tr}(MM^\dagger)^P .$$

The last form holds because $X$ and $Y$ are Hermitian, so $M^\dagger=YX$. It also shows that $Z_P>0$, since $MM^\dagger$ is a positive matrix.

For $P=1$, let $\|C\|_2^2=\mathrm{Tr}\,C^\dagger C$ and $C=XY-YX$. Then $C^\dagger=YX-XY$ and

$$\|C\|_2^2=\mathrm{Tr}\left(YX^2Y-YXYX-XYXY+XY^2X\right)=2\,\mathrm{Tr}\,X^2Y^2-2\,\mathrm{Tr}\,XYXY .$$

Therefore

$$Z_1-Z_2=\tfrac12\,\|[X,Y]\|_2^2\ \ge 0 .$$

The first doubling lowers the partition function by an amount set by the failure of $X$ and $Y$ to commute.

## (b) An inequality for words

**Let $M$ be any square matrix, and let $W$ be a product of $2m$ letters, each $M$ or $M^\dagger$. Show that $|\mathrm{Tr}\,W|\le\mathrm{Tr}(MM^\dagger)^m$.**

There are $2^{2m}$ words, so $|\mathrm{Tr}\,W|$ has a largest value $\mu$ among them. If $\mu=0$, the claim holds because its right side is not negative. Let $\mu>0$.

Cut a word into two halves of $m$ letters, $W=KL$. The Cauchy-Schwarz inequality for the inner product $\langle A,B\rangle=\mathrm{Tr}\,A^\dagger B$, with $A=K^\dagger$ and $B=L$, reads

$$|\mathrm{Tr}\,KL|^2\le \mathrm{Tr}(KK^\dagger)\,\mathrm{Tr}(LL^\dagger).$$

Both $KK^\dagger$ and $LL^\dagger$ are again words of $2m$ letters, so neither trace exceeds $\mu$. If $W$ is a maximizer, the left side is $\mu^2$, and both traces must equal $\mu$. The words $KK^\dagger$ and $LL^\dagger$ are then maximizers too.

Now place the letters of a word on a ring, the last next to the first, and count the neighbouring pairs whose letters differ. Rotating the ring changes neither this count nor the trace. Among the maximizers, take a $W$ with the largest count, and suppose that two equal letters are still neighbours. Rotate $W$ so that the cut into halves falls between them. Let $a(K)$ and $a(L)$ be the numbers of changes inside the halves. Of the two junctions between the halves, one has no change, so

$$\text{count}(W)\le a(K)+a(L)+1 .$$

In $KK^\dagger$ the second half is the first in reverse order with every letter exchanged. It has $a(K)$ internal changes, and at both junctions a letter meets its own adjoint. Hence

$$\text{count}(KK^\dagger)=2a(K)+2,\qquad \text{count}(LL^\dagger)=2a(L)+2 .$$

The larger of these is at least their mean, $a(K)+a(L)+2$, which exceeds the count of $W$. This contradicts the choice of $W$. So $W$ has no equal neighbours: it is $(MM^\dagger)^m$ or $(M^\dagger M)^m$. These have the same trace by cyclicity, and $\mu=\mathrm{Tr}(MM^\dagger)^m$.

## (c) Doubling the number of slices

**Deduce how $Z_{2P}$ compares with $Z_P$, and find when they are equal.**

The word $M^{2P}$ has $2P$ letters. Part (b) with $m=P$, and the two expressions of part (a), give

$$Z_{2P}=\mathrm{Tr}\,M^{2P}\le\mathrm{Tr}(MM^\dagger)^P=Z_P$$

for every integer $P\ge1$. In particular $Z_1\ge Z_2\ge Z_4\ge\dots$

Suppose that $Z_{2P}=Z_P$. Then $M^{2P}$ is a maximizer, and Cauchy-Schwarz with $K=L=M^P$ is an equality. This requires $M^P=c\,(M^P)^\dagger$ with a number $c$. To find $c$, write

$$M=X^{1/2}\left(X^{1/2}YX^{1/2}\right)X^{-1/2}.$$

So $M$ is similar to a positive matrix: it is diagonalizable with eigenvalues $\lambda_i>0$. The trace of $M^P$ is $\sum_i\lambda_i^P>0$, the same as that of its adjoint, hence $c=1$ and $M^P$ is Hermitian.

Different positive $\lambda_i$ have different powers $\lambda_i^P$. There is thus a real interpolating polynomial $q$ with $q(\lambda_i^P)=\lambda_i$ for all $i$, and $M=q(M^P)$ is Hermitian as well. Then $XY=(XY)^\dagger=YX$. Since $T$ and $V$ are proportional to the logarithms of $X$ and $Y$, they commute too. Conversely, if $T$ and $V$ commute, every $Z_P$ equals $Z$. For matrices that do not commute, each doubling lowers $Z_P$ strictly.

## (d) The limit and the bound

**Show that $Z_P\to Z$ for $P\to\infty$, and place $Z$ relative to the sequence.**

Let $A=-\beta T$, $B=-\beta V$, and let $\|\cdot\|$ be the operator norm. Define $D(s)=e^{sA}e^{sB}-e^{s(A+B)}$. Differentiation gives

$$D'(s)=Ae^{sA}e^{sB}+e^{sA}Be^{sB}-(A+B)e^{s(A+B)}=(A+B)D(s)+[e^{sA},B]\,e^{sB}.$$

With $D(0)=0$ the solution is

$$D(s)=\int_0^s e^{(s-u)(A+B)}\,[e^{uA},B]\,e^{uB}\,du .$$

The commutator follows by integrating the derivative of $e^{vA}Be^{(u-v)A}$ over $v$ from $0$ to $u$:

$$[e^{uA},B]=\int_0^u e^{vA}[A,B]e^{(u-v)A}\,dv,\qquad \|[e^{uA},B]\|\le u\,\|[A,B]\|\,e^{u\|A\|}.$$

Inserting this bound leaves $\int_0^s u\,du=s^2/2$, so

$$\|D(s)\|\le\tfrac12s^2\,\|[A,B]\|\,e^{s(\|A\|+\|B\|)} .$$

Set $s=1/P$, $S=e^{A/P}e^{B/P}$ and $R=e^{(A+B)/P}$. The sum

$$S^P-R^P=\sum_{j=0}^{P-1}S^j(S-R)R^{P-1-j}$$

telescopes. Both $\|S\|$ and $\|R\|$ are at most $e^{(\|A\|+\|B\|)/P}$, so its $P$ terms together give

$$\|S^P-e^{A+B}\|\le\frac{\|[A,B]\|}{2P}\,e^{\|A\|+\|B\|}.$$

A trace is at most $n$ times the norm, hence $Z_P\to Z$.

A decreasing sequence lies above its limit. Applied to $P,2P,4P,\dots$, this gives $Z\le Z_P$ for every $P$, and for powers of two

$$Z\le\dots\le Z_{2^{k+1}}\le Z_{2^k}\le\dots\le Z_2\le Z_1 .$$

The outermost comparison, $\mathrm{Tr}\,e^{A+B}\le\mathrm{Tr}\,e^Ae^B$, is the Golden-Thompson inequality; the word inequality is the extension that orders the members in between. Since $-\ln Z/\beta$ decreases with $Z$, the primitive free energies $F_{2^k}$ rise towards $F$ from below.

## (e) Three factors

**Does $\mathrm{Tr}\,e^{A_1+A_2+A_3}\le\mathrm{Tr}\,e^{A_1}e^{A_2}e^{A_3}$ hold as well? Test it with $A_i=t\,\mathbf n_i\cdot\boldsymbol\sigma$, where $\boldsymbol\sigma$ are the Pauli matrices and the $\mathbf n_i$ are coplanar unit vectors at $120^\circ$ to each other.**

The vectors sum to zero, so the left side is $\mathrm{Tr}\,1=2$. On the right, $e^{A_i}=c+s\,\mathbf n_i\cdot\boldsymbol\sigma$ with $c=\cosh t$ and $s=\sinh t$. One Pauli matrix has zero trace, a product of two gives $2\,\mathbf n_i\cdot\mathbf n_j=-1$, and a product of three gives $2i\,\mathbf n_1\cdot(\mathbf n_2\times\mathbf n_3)=0$ for coplanar vectors. With three pairs,

$$\mathrm{Tr}\,e^{A_1}e^{A_2}e^{A_3}=2c^3-3cs^2=3c-c^3,$$

where $s^2=c^2-1$ was used. The difference of the two sides is

$$2-(3c-c^3)=(c-1)^2(c+2)>0\qquad(t\neq0).$$

The proposed inequality fails for every $t\ne0$; at $t=1$ the product has trace 0.955 instead of 2. The upper bound therefore does not hold in general for a splitting of $H$ into three non-commuting parts. Splitting $V$ into parts that commute with each other does no harm, because their exponentials combine into $e^{-\beta V/P}$.

## (f) A particle on a line

**Let $T=p^2/2$, with $V(x)$ continuous, bounded below and such that $\int e^{-\beta V}dx$ is finite. Show that the results of (c) and (d) survive, apart from strictness.**

The proof in (b) needs a finite $\mu$, which is no longer automatic. The free kernel is $G_t(x-y)=(2\pi t)^{-1/2}e^{-(x-y)^2/2t}$. Each letter $M$ or $M^\dagger$ holds one factor $G_{\beta/2P}$ and one factor $e^{-\beta V/2P}$. The trace of a word of $2P$ letters is therefore a ring integral of positive functions,

$$\mathrm{Tr}\,W=\int\prod_{j=1}^{2P}dx_j\,G_{\beta/2P}(x_j-x_{j+1})\,e^{-c_jV(x_j)},\qquad \sum_jc_j=\beta,$$

with $x_{2P+1}=x_1$ and $c_j\ge0$. Hölder's inequality with weights $c_j/\beta$, which sum to one, gives

$$\mathrm{Tr}\,W\le\prod_j\left[\int\prod_i dx_i\,G_{\beta/2P}(x_i-x_{i+1})\;e^{-\beta V(x_j)}\right]^{c_j/\beta}.$$

In each bracket, integrating over all points except $x_j$ joins the Gaussians into $G_\beta(0)=(2\pi\beta)^{-1/2}$. Every bracket then equals

$$\frac{1}{\sqrt{2\pi\beta}}\int e^{-\beta V(x)}dx=Z_1 ,$$

which is the classical partition function. So $\mathrm{Tr}\,W\le Z_1$, $\mu$ is finite, and part (b) applies with Cauchy-Schwarz for integral kernels. This gives $Z_{2P}\le Z_P$.

For the limit, let $b(t)$ be a Brownian path with $b(0)=b(\beta)=0$ and $t_j=j\beta/P$. The Gaussians in $Z_P$ are $G_\beta(0)$ times the probability density of such a path at the times $t_j$, so

$$Z_P=\frac{1}{\sqrt{2\pi\beta}}\int dx\,\langle f_P\rangle_b,\qquad f_P=\exp\left[-\frac{\beta}{P}\sum_{j=0}^{P-1}V(x+b(t_j))\right].$$

By the Feynman-Kac formula, $Z$ has the same form with $f=\exp[-\int_0^\beta V(x+b(t))dt]$. Since $V$ and the path are continuous, $f_P\to f$. Convexity of the exponential gives $f_P\le g_P=P^{-1}\sum_je^{-\beta V(x+b(t_j))}$. This $g_P$ converges to the time average $g$ of $e^{-\beta V(x+b(t))}$, and a shift of $x$ shows that $g_P$ and $g$ have the same integral, $\int e^{-\beta V}dx$. Fatou's lemma applied to the non-negative functions $g_P+f_P$ and $g_P-f_P$ then bounds the limit of $\int f_P$ from below and from above by $\int f$. Hence $Z_P\to Z$, and the ordering of (d) follows.

Its first and last members give $F\ge F_1$: at the same temperature the quantum free energy is not below the classical one.

For $N$ identical fermions with a symmetric $V$ and finite $\int e^{-\beta V}d^Nx$, $M$ preserves antisymmetry, so part (b) can be used within the antisymmetric sector. The trace there is a signed sum of ring integrals closed by a permutation $\pi$. Hölder's inequality bounds each of them as before, with $G_\beta(x-\pi x)\le G_\beta(0)$ as the joined kernel. The limit is taken term by term with paths from $x$ to $\pi x$; the integral of $g_P$ is again independent of the times $t_j$, because $V$ and the free kernel are unchanged by $\pi$. The signs of the permutations do not spoil the ordering.

## (g) The size of the gap

**For smooth $V$, find the leading term of $Z_P/Z-1$ at large $P$.**

This is a formal expansion in $\tau=\beta/P$; the bound does not rest on it. By cyclicity a slice may be written as $S=e^{A/2}e^Be^{A/2}$, now with $A=-\tau V$ and $B=-\tau T$. Changing the sign of $\tau$ turns $S$ into $S^{-1}$, so $\ln S$ is odd in $\tau$ and $\ln S=A+B+C+O(\tau^5)$ with $C$ of third order. The third-order part of $S$ is $C+(A+B)^3/6$. Multiplying out the three exponentials and subtracting gives

$$C=-\tfrac1{24}(A^2B-2ABA+BA^2)-\tfrac1{12}(2BAB-AB^2-B^2A)$$
$$\phantom{C}=-\tfrac1{24}[A,[A,B]]-\tfrac1{12}[B,[A,B]].$$

For example, $A^2B$ has the coefficient $\frac18$ in $S$ and $\frac16$ in $(A+B)^3/6$, which leaves $-\frac1{24}$.

Now $S^P=e^{-\beta H+PC+\dots}$, and to first order $Z_P/Z-1=P\langle C\rangle$, with the thermal mean taken in the exact ensemble. The mean of a commutator with $H$ vanishes, and $A+B=-\tau H$, so $\langle[B,[A,B]]\rangle=-\langle[A,[A,B]]\rangle$. Therefore

$$\langle C\rangle=\left(-\tfrac1{24}+\tfrac1{12}\right)\langle[A,[A,B]]\rangle=-\tfrac{\tau^3}{24}\langle[V,[V,T]]\rangle .$$

From $T=-\frac12\frac{d^2}{dx^2}$ one finds $[V,T]=\frac12V''+V'\frac{d}{dx}$ and $[V,[V,T]]=-(V')^2$. With $P\tau^3=\beta^3/P^2$,

$$\frac{Z_P}{Z}-1\approx\frac{\beta^3\langle(V')^2\rangle}{24P^2},\qquad F_P-F\approx-\frac{\beta^2\langle(V')^2\rangle}{24P^2}.$$

The sign agrees with the bound. At large $P$ the gap is proportional to the mean squared force and closes fourfold with each doubling.

## (h) A quartic oscillator

**Examine these results for $V=x^2/2+x^4/4$ at $\beta=4$ inverse hartree (78944 K).**

Diagonalization in an oscillator basis gives $Z=0.083736$ and $F=0.620022$ hartree (16.872 eV), slightly below the ground level at 0.620927 hartree. Products of position-space kernels give $Z_P$:

| $P$ | $Z_P$ | $F_P$ (hartree) | $P^2(Z_P/Z-1)$ |
|---|---|---|---|
| 1 | 0.223319 | 0.374788 | 1.6669 |
| 2 | 0.139263 | 0.492847 | 2.6525 |
| 4 | 0.102197 | 0.570213 | 3.5275 |
| 16 | 0.085139 | 0.615868 | 4.2885 |
| 64 | 0.083826 | 0.619754 | 4.3778 |
| 256 | 0.083742 | 0.620005 | 4.3838 |

$Z_P$ falls and $F_P$ rises, as derived. The value at $P=1$ agrees with the classical integral. The classical free energy is too low by $0.620022-0.374788=0.245234$ hartree (6.673 eV); at $P=256$ the deficit is $4.6\times10^{-4}$ eV.

The computed mean squared force is 1.6441 hartree²/bohr². Part (g) predicts the limit of the last column as

$$\frac{4^3}{24}\times1.6441=4.384,$$

which the column reaches. At $P=1$ the leading term overestimates the gap by a factor of 2.6, so it is no guide for few slices.

For $P=2$ the 16 four-letter words have traces between 0.102197 and 0.139263. The largest is $Z_2$, as part (b) requires, and the smallest coincides here with $Z_4=\mathrm{Tr}\,M^4$. All lie below $Z_1$, as part (f) requires.

For two non-interacting spinless fermions in the same potential, the antisymmetric trace is $\frac12[(\mathrm{Tr}\,\rho)^2-\mathrm{Tr}\,\rho^2]$, with $\rho$ the one-particle Boltzmann operator or its Trotter product. The exact value is $2.5259\times10^{-5}$. The primitive values are $1.9207\times10^{-3}$, $6.675\times10^{-5}$, $2.748\times10^{-5}$ and $2.5268\times10^{-5}$ for $P=1$, 4, 16 and 256. They also descend to the exact value from above, but the bound at $P=1$ is 76 times too large.

The numerical check also confirms the ordering and the convergence estimate of part (d) for 40 random pairs of Hermitian matrices.

## Output of the numerical check

The Python program itself is not reproduced here. It printed:

```
random Hermitian pairs tested: 40 (dimension 4)
smallest Z_1/Z - 1 among them: 0.0128
largest error/estimate, Trotter limit: 0.286
three factors, t = 1.0: trace of exp(sum) = 2.0000
three factors: trace of product = 0.9550
quartic oscillator V = x^2/2 + x^4/4, unit mass
beta = 4.0 1/hartree, temperature = 78944 K
grid: half width 10.0 bohr, spacing 0.08 bohr
lowest levels E0, E1 = 0.620927, 2.025966 hartree
exact Z = 0.08373602
exact F = 0.620022 hartree = 16.8716 eV
classical Z by quadrature = 0.22331949
P =   1: Z_P = 0.22331949, F_P = 0.374788 hartree
P =   2: Z_P = 0.13926318, F_P = 0.492847 hartree
P =   4: Z_P = 0.10219705, F_P = 0.570213 hartree
P =   8: Z_P = 0.08905170, F_P = 0.604635 hartree
P =  16: Z_P = 0.08513877, F_P = 0.615868 hartree
P =  32: Z_P = 0.08409246, F_P = 0.618960 hartree
P =  64: Z_P = 0.08382551, F_P = 0.619754 hartree
P = 128: Z_P = 0.08375841, F_P = 0.619955 hartree
P = 256: Z_P = 0.08374162, F_P = 0.620005 hartree
P =   1: Z_P/Z-1 = 1.6669e+00, times P^2 = 1.6669
P =   2: Z_P/Z-1 = 6.6312e-01, times P^2 = 2.6525
P =   4: Z_P/Z-1 = 2.2047e-01, times P^2 = 3.5275
P =   8: Z_P/Z-1 = 6.3481e-02, times P^2 = 4.0628
P =  16: Z_P/Z-1 = 1.6752e-02, times P^2 = 4.2885
P =  32: Z_P/Z-1 = 4.2568e-03, times P^2 = 4.3589
P =  64: Z_P/Z-1 = 1.0688e-03, times P^2 = 4.3778
P = 128: Z_P/Z-1 = 2.6749e-04, times P^2 = 4.3826
P = 256: Z_P/Z-1 = 6.6891e-05, times P^2 = 4.3838
thermal mean of V'^2 = 1.644076 hartree^2/bohr^2
predicted limit of P^2 (Z_P/Z-1) = 4.3842
F_1 - F = -6.6731 eV
F_256 - F = -4.550e-04 eV
four-letter words: count 16, smallest 0.10219705
four-letter words: largest 0.13926318
two fermions: exact Z = 2.525908e-05
two fermions, P =   1: Z_P = 1.920736e-03
two fermions, P =   4: Z_P = 6.675463e-05
two fermions, P =  16: Z_P = 2.747898e-05
two fermions, P =  64: Z_P = 2.539688e-05
two fermions, P = 256: Z_P = 2.526769e-05
finished without a failed check
```
